# Growth per cycle of randomly nucleated hemispherical islands: a numerical check

```python
# Result under test: nuclei placed at random (Poisson, density N) on a plane,
# all present at cycle 0, grow as hemispheres of radius r = g*n. The growth per
# cycle (GPC) divided by the flat-film value g is F(x) = 2 x D(x), where
# x = r*sqrt(pi*N) and D is Dawson's function. F has a single maximum, whose
# height is about 1.285. The mean thickness is (x - D(x))/sqrt(pi*N).
# Lengths are in nm, densities in nm^-2 unless a name says otherwise.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(12345)
g = 0.05                      # flat-film growth per cycle, nm (rough, Pt)
density_cm2 = 1.0e12          # nuclei per cm^2 (rough, Pt on oxide)
N = density_cm2 * 1e-14       # nuclei per nm^2
k = np.sqrt(np.pi * N)        # scaled radius per nm


def F(x):
    return 2 * x * dawsn(x)


def variance_scaled(x):
    return x**2 - 1 + np.exp(-x**2) - (x - dawsn(x))**2


nodes, weights = np.polynomial.legendre.leggauss(200)


def layer_thickness(r, dens):
    """Mean thickness as the sum over layers of the filled fraction."""
    z = 0.5 * r * (nodes + 1)
    filled = -np.expm1(-np.pi * dens * (r**2 - z**2))
    return 0.5 * r * np.sum(weights * filled)


# --- thickness, rate and limits from the layer sum
for x in (0.3, 0.9, 1.5, 3.0, 5.0):
    r = x / k
    D_def = quad(lambda u: np.exp(u * u - x * x), 0, x)[0]
    assert abs(D_def - dawsn(x)) < 1e-9
    assert abs(layer_thickness(r, N) - (x - dawsn(x)) / k) < 1e-8
    step = 1e-3
    rate = (layer_thickness(r + step, N) - layer_thickness(r - step, N)) / (2 * step)
    assert abs(rate - F(x)) < 1e-5
    second = 2 * quad(lambda z: z * -np.expm1(-np.pi * N * (r*r - z*z)), 0, r)[0]
    var = second - layer_thickness(r, N)**2
    assert abs(var * k**2 - variance_scaled(x)) < 1e-6
assert abs(F(0.02) / (2 * 0.02**2) - 1) < 1e-3
assert abs(F(10.0) - 1 - 1 / 200) < 1e-4

# --- the single maximum
x_peak = brentq(lambda x: x - (2 * x * x - 1) * dawsn(x), 1.0, 2.0)
F_peak = F(x_peak)
grid = np.linspace(0.01, 20, 4000)
slope_sign = np.sign(np.diff(F(grid)))
assert np.count_nonzero(np.diff(slope_sign)) == 1
assert abs(grid[np.argmax(F(grid))] - x_peak) < 0.006
assert abs(F_peak - 2 * x_peak**2 / (2 * x_peak**2 - 1)) < 1e-10
e = 1e-3
curvature = (F(x_peak + e) - 2 * F_peak + F(x_peak - e)) / e**2
assert abs(curvature + 4 / (2 * x_peak**2 - 1)) < 1e-4
assert abs(F_peak - 1.285) < 5e-4

# --- largest deficit against a flat film coincides with F = 1
x_one = brentq(lambda x: F(x) - 1, 0.5, 1.3)
deficit = minimize_scalar(lambda x: -(x / k - layer_thickness(x / k, N)),
                          bounds=(0.3, 2.5), method="bounded",
                          options={"xatol": 1e-8})
assert abs(deficit.x - x_one) < 1e-4
x_tail = brentq(lambda x: F(x) - 1.01, 3.0, 30.0)
rough = minimize_scalar(lambda x: -variance_scaled(x), bounds=(0.2, 4.0),
                        method="bounded")

# --- random nuclei in a periodic box
def nearest_from_plane(points, side, samples):
    tree = cKDTree(points, boxsize=side)
    return tree.query(rng.random((samples, 2)) * side)[0]


def heights(r, d):
    return np.sqrt(np.maximum(r * r - d * d, 0))


def windowed_gpc(r, d, half=0.25):
    return np.mean(heights(r + half, d) - heights(r - half, d)) / (2 * half)


count = 40000
side = np.sqrt(count / N)
nuclei = rng.random((count, 2)) * side
d_random = nearest_from_plane(nuclei, side, 500000)
for x in (0.6, x_peak, 2.5):
    r = x / k
    assert abs(windowed_gpc(r, d_random) - F(x)) < 0.025
    assert abs(np.mean(d_random < r) - (1 - np.exp(-x * x))) < 0.01
    assert abs(np.std(heights(r, d_random)) * k - np.sqrt(variance_scaled(x))) < 0.01
scan_r = np.arange(4.0, 14.0, 0.25)
peak_random = max(windowed_gpc(r, d_random) for r in scan_r)
assert abs(peak_random - F_peak) < 0.025

# --- exposed area sampled on the hemispheres themselves
tree = cKDTree(nuclei, boxsize=side)
for x in (0.6, x_peak, 2.5):
    r, m = x / k, 250000
    owner = rng.integers(0, count, m)
    rho = r * np.sqrt(1 - rng.random(m)**2)
    phi = 2 * np.pi * rng.random(m)
    foot = nuclei[owner] + np.column_stack((rho * np.cos(phi), rho * np.sin(phi)))
    near = tree.query(np.mod(foot, side))[0]
    exposed = np.mean(near >= rho - 1e-7)
    area = 2 * np.pi * r * r * N * exposed
    assert abs(area - F(x)) < 0.035

# --- islands in contact with a neighbour
neighbour = tree.query(nuclei, k=2)[0][:, 1]
for x in (0.3, 0.6):
    assert abs(np.mean(neighbour < 2 * x / k) - (1 - np.exp(-4 * x * x))) < 0.015
x_half_touch = np.sqrt(np.log(2) / 4)

# --- ordered arrays: exposed area of one hemisphere cut by its cell walls
def array_peak(walls, cell_area):
    u = (np.arange(600) + 0.5) / 600
    phi = 2 * np.pi * (np.arange(720) + 0.5) / 720
    wall_angles = 2 * np.pi * np.arange(walls) / walls
    reach = np.max(np.cos(phi[:, None] - wall_angles), axis=1)
    radii = np.linspace(0.3, 0.7, 81)
    areas = [2 * np.pi * r * r / cell_area
             * np.mean(r * np.sqrt(1 - u[:, None]**2) * reach < 0.5) for r in radii]
    best = int(np.argmax(areas))
    return radii[best], areas[best]


r_square, peak_square = array_peak(4, 1.0)
r_hex, peak_hex = array_peak(6, np.sqrt(3) / 2)
assert abs(peak_square - np.pi / 2) < 0.006 and abs(r_square - 0.5) < 0.03
assert abs(peak_hex - np.pi / np.sqrt(3)) < 0.006 and abs(r_hex - 0.5) < 0.011

# --- density recovered from the peak cycle of a synthetic growth curve
true_density = 3.0e-3
curve = np.array([layer_thickness(g * n, true_density) for n in range(0, 601)])
cycle_of_peak = int(np.argmax(np.diff(curve))) + 0.5
found_density = (x_peak / (g * cycle_of_peak))**2 / np.pi
assert abs(found_density / true_density - 1) < 0.01

# --- neglected effect: nucleation spread evenly over the first M cycles
def delayed_thickness(n, M):
    top = g * n
    z = 0.5 * top * (nodes + 1)
    low = np.maximum(z, g * (n - M))
    expected = np.pi * N / (M * g) * ((top**3 - low**3) / 3 - z * z * (top - low))
    return 0.5 * top * np.sum(weights * -np.expm1(-expected))


def delayed_peak(M):
    cycles = np.arange(20, 500)
    gpc = [(delayed_thickness(n + 2, M) - delayed_thickness(n - 2, M)) / (4 * g)
           for n in cycles]
    best = int(np.argmax(gpc))
    return cycles[best], gpc[best]


spread = 100
assert abs(delayed_peak(0.01)[1] - F_peak) < 2e-3
late_cycle, late_peak = delayed_peak(spread)
small = 20000
side_s = np.sqrt(small / N)
places = rng.random((small, 2)) * side_s
birth = spread * rng.random(small)
pairs = cKDTree(places, boxsize=side_s).query_pairs(g * spread, output_type="ndarray")
gap = places[pairs[:, 0]] - places[pairs[:, 1]]
gap -= side_s * np.round(gap / side_s)
gap = np.hypot(gap[:, 0], gap[:, 1])
age = birth[pairs[:, 1]] - birth[pairs[:, 0]]
younger = np.where(age > 0, pairs[:, 1], pairs[:, 0])
alive = np.ones(small, bool)
alive[younger[gap < g * np.abs(age)]] = False     # born on covered ground
assert np.count_nonzero(~alive) > 100
dist, idx = cKDTree(places[alive], boxsize=side_s).query(
    rng.random((60000, 2)) * side_s, k=24)
for n in (120, 200):
    radius = g * np.maximum(n - birth[alive][idx], 0)
    h = np.sqrt(np.maximum(np.max(radius**2 - dist**2, axis=1), 0))
    assert abs(np.mean(h) - delayed_thickness(n, spread)) < 0.08

# --- neglected effect: a minimum spacing between nuclei
spacing = 5.0
trial = rng.random((3 * small, 2)) * side_s
clash = cKDTree(trial, boxsize=side_s).query_pairs(spacing, output_type="ndarray")
clash = np.sort(clash, axis=1)
clash = clash[np.argsort(clash[:, 1], kind="stable")]
keep = np.ones(3 * small, bool)
for first, second in clash.tolist():
    if keep[first]:
        keep[second] = False
spaced = trial[keep][:small]
assert len(spaced) == small
assert cKDTree(spaced, boxsize=side_s).query(spaced, k=2)[0][:, 1].min() >= spacing
d_spaced = nearest_from_plane(spaced, side_s, 400000)
peak_spaced = max(windowed_gpc(r, d_spaced) for r in scan_r)
assert peak_spaced > peak_random + 0.02

# --- neglected effects: seed size and merging of touching islands
seed_radius = 0.5
merged_radius = (1.0**3 + 1.0**3)**(1 / 3)
merge_ratio = merged_radius**2 / (1.0**2 + 1.0**2)

# --- one finite cycle against the continuous limit
n_peak = x_peak / (k * g)
h_step = k * g
one_cycle = 1 - (dawsn(x_peak + h_step / 2) - dawsn(x_peak - h_step / 2)) / h_step
direct = (layer_thickness(x_peak / k + g / 2, N)
          - layer_thickness(x_peak / k - g / 2, N)) / g
assert abs(one_cycle - direct) < 1e-8

print(f"flat-film GPC g: {g:.3f} nm/cycle")
print(f"density of nuclei N: {density_cm2:.2e} cm^-2 = {N:.4f} nm^-2")
print(f"length 1/sqrt(pi N): {1/k:.3f} nm")
print(f"step of x per cycle: {h_step:.5f}")
print(f"peak position x: {x_peak:.5f}")
print(f"Dawson function at peak: {dawsn(x_peak):.5f}")
print(f"peak GPC ratio: {F_peak:.5f}")
print(f"peak GPC: {g*F_peak:.4f} nm/cycle")
print(f"one-cycle ratio minus continuous ratio at peak: {one_cycle-F_peak:.1e}")
print(f"radius at peak: {x_peak/k:.2f} nm")
print(f"cycle of peak: {n_peak:.1f}")
print(f"coverage at peak: {1-np.exp(-x_peak**2):.4f}")
print(f"mean thickness at peak: {(x_peak-dawsn(x_peak))/k:.2f} nm")
print(f"rms roughness at peak: {np.sqrt(variance_scaled(x_peak))/k:.2f} nm")
print(f"x where GPC ratio = 1: {x_one:.5f}")
print(f"cycle where GPC ratio = 1: {x_one/(k*g):.1f}")
print(f"coverage where GPC ratio = 1: {1-np.exp(-x_one**2):.4f}")
print(f"largest thickness deficit: {-deficit.fun:.3f} nm")
print(f"largest rms roughness: {np.sqrt(-rough.fun)/k:.2f} nm at x = {rough.x:.3f}")
print(f"cycle of largest roughness: {rough.x/(k*g):.1f}")
print(f"ratio back to 1.01 at x = {x_tail:.3f}, cycle {x_tail/(k*g):.0f}")
print("cycle | x | GPC ratio | thickness nm | flat film nm | coverage")
for n in (25, 50, 100, 150, 200, 300, 600):
    x = k * g * n
    print(f"{n:4d} | {x:.3f} | {F(x):.4f} | {(x-dawsn(x))/k:.3f} | "
          f"{g*n:.2f} | {1-np.exp(-x*x):.4f}")
print(f"random nuclei in a box, simulated peak ratio: {peak_random:.2f}")
print(f"square array peak ratio: {peak_square:.3f}")
print(f"hexagonal array peak ratio: {peak_hex:.3f}")
print(f"test curve, density put in: {true_density*1e14:.2e} cm^-2")
print(f"test curve, cycle of peak: {cycle_of_peak:.1f}")
print(f"test curve, density recovered: {found_density*1e14:.3e} cm^-2")
print(f"nucleation spread over {spread} cycles: peak ratio {late_peak:.3f}")
print(f"nucleation spread over {spread} cycles: peak at cycle {late_cycle}")
print(f"minimum spacing {spacing:.1f} nm: simulated peak ratio {peak_spaced:.2f}")
print(f"seed radius {seed_radius:.1f} nm: peak earlier by {seed_radius/g:.0f} cycles")
print(f"half of islands touch a neighbour at cycle {x_half_touch/(k*g):.0f}")
print(f"islands touching where ratio = 1: {1-np.exp(-4*x_one**2):.3f}")
print(f"area factor when two equal islands merge: {merge_ratio:.3f}")
print(f"peak ratio times that factor: {F_peak*merge_ratio:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
flat-film GPC g: 0.050 nm/cycle
density of nuclei N: 1.00e+12 cm^-2 = 0.0100 nm^-2
length 1/sqrt(pi N): 5.642 nm
step of x per cycle: 0.00886
peak position x: 1.50198
Dawson function at peak: 0.42769
peak GPC ratio: 1.28475
peak GPC: 0.0642 nm/cycle
one-cycle ratio minus continuous ratio at peak: -3.7e-06
radius at peak: 8.47 nm
cycle of peak: 169.5
coverage at peak: 0.8952
mean thickness at peak: 6.06 nm
rms roughness at peak: 2.56 nm
x where GPC ratio = 1: 0.92414
cycle where GPC ratio = 1: 104.3
coverage where GPC ratio = 1: 0.5743
largest thickness deficit: 3.053 nm
largest rms roughness: 2.59 nm at x = 1.391
cycle of largest roughness: 156.9
ratio back to 1.01 at x = 7.179, cycle 810
cycle | x | GPC ratio | thickness nm | flat film nm | coverage
  25 | 0.222 | 0.0950 | 0.040 | 1.25 | 0.0479
  50 | 0.443 | 0.3451 | 0.303 | 2.50 | 0.1783
 100 | 0.886 | 0.9576 | 1.952 | 5.00 | 0.5441
 150 | 1.329 | 1.2648 | 4.816 | 7.50 | 0.8292
 200 | 1.772 | 1.2538 | 8.005 | 10.00 | 0.9568
 300 | 2.659 | 1.0969 | 13.836 | 15.00 | 0.9991
 600 | 5.317 | 1.0187 | 29.460 | 30.00 | 1.0000
random nuclei in a box, simulated peak ratio: 1.28
square array peak ratio: 1.571
hexagonal array peak ratio: 1.814
test curve, density put in: 3.00e+11 cm^-2
test curve, cycle of peak: 309.5
test curve, density recovered: 2.999e+11 cm^-2
nucleation spread over 100 cycles: peak ratio 1.307
nucleation spread over 100 cycles: peak at cycle 218
minimum spacing 5.0 nm: simulated peak ratio 1.32
seed radius 0.5 nm: peak earlier by 10 cycles
half of islands touch a neighbour at cycle 47
islands touching where ratio = 1: 0.967
area factor when two equal islands merge: 0.794
peak ratio times that factor: 1.02
ALL CHECKS PASSED
```
